# Two Derivations of the GIAO Nuclear Shielding Formula: a program that tests the result

```python
"""
Result under test (closed-shell Hartree-Fock, atomic units, mu0/4pi = alpha^2):
  sigma_xy = d2E/dB_x dm_y = Tr(D h^(Bx,my)) + Tr(D^Bx h^my)
with field-dependent orbitals exp[-(i/2)(B x (R_nu-O)).r] chi_nu.
D: density matrix; B: magnetic field; m: nuclear moment; O: gauge origin;
R_nu: orbital centre; r_N: electron position relative to the nucleus.
Imaginary matrices are stored as real arrays: D^B = i X, S^B = i s,
h^m = -i alpha^2 ell. The mixed matrix h^(B,m) is real.
An independent finite-field calculation uses closed-form s-Gaussian integrals.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from pyscf import gto, scf, dft

ALPHA2 = constants.fine_structure**2
PPM = 1e6 * ALPHA2
BOHR = constants.physical_constants['Bohr radius'][0] * 1e10
I3 = np.eye(3)
EPS = np.cross(I3[:, None, :], I3[None, :, :])


# ---------- analytic first-order matrices and response ----------
def orbital_centres(mol):
    slices = mol.aoslice_by_atom()
    return np.repeat(mol.atom_coords(), slices[:, 3] - slices[:, 2], axis=0)


def centre_differences(mol):
    c = orbital_centres(mol)
    return (c[:, None, :] - c[None, :, :]).transpose(2, 0, 1)


def field_matrices(mol, origin=None):
    """Imaginary parts of S^B, h^B and of the bra-ket half of the ERI derivative."""
    n = mol.nao_nr()
    if origin is not None:
        with mol.with_common_origin(origin):
            return np.zeros((3, n, n)), -0.5 * mol.intor('int1e_cg_irxp'), None
    s = 0.5 * np.cross(centre_differences(mol), mol.intor('int1e_r'), axis=0)
    # The library's phase-derivative integrals carry the opposite sign.
    assert np.allclose(s, -mol.intor('int1e_igovlp'), atol=1e-9)
    h = (-0.5 * mol.intor('int1e_giao_irjxp')
         - mol.intor('int1e_igkin') - mol.intor('int1e_ignuc'))
    g = -mol.intor('int2e_ig1').reshape(3, n, n, n, n)
    return s, h, g


def density_response(mf, s, h, g):
    """Return X and its occupied-occupied part, where D^B = i X."""
    mol = mf.mol
    n = mol.nao_nr()
    eri = mol.intor('int2e').reshape(n, n, n, n)
    D = mf.make_rdm1()
    nocc = mol.nelectron // 2
    Co, Cv = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
    eo, ev = mf.mo_energy[:nocc], mf.mo_energy[nocc:]
    f = h.copy()
    if g is not None:
        f += np.einsum('xmnls,sl->xmn', g, D)
        f -= 0.5 * np.einsum('xmsln,sl->xmn', g, D)
        f -= 0.5 * np.einsum('xlnms,sl->xmn', g, D)
    Xoo = -0.5 * np.array([D @ sx @ D for sx in s])
    f -= 0.5 * np.array([np.einsum('msln,sl->mn', eri, x) for x in Xoo])
    fvo = np.array([Cv.T @ fx @ Co for fx in f])
    svo = np.array([Cv.T @ sx @ Co for sx in s])
    rhs = -(fvo - svo * eo[None, None, :])
    vvoo = np.einsum('pqrs,pa,qb,ri,sj->abij', eri, Cv, Cv, Co, Co, optimize=True)
    vovo = np.einsum('pqrs,pa,qj,rb,si->ajbi', eri, Cv, Co, Cv, Co, optimize=True)
    size = len(ev) * nocc
    A = (-vvoo.transpose(0, 2, 1, 3) + vovo.transpose(0, 3, 2, 1)).reshape(size, size)
    A = A + np.diag((ev[:, None] - eo[None, :]).ravel())
    u = np.linalg.solve(A, rhs.reshape(3, size).T).T.reshape(3, len(ev), nocc)
    Y = np.array([Cv @ ux @ Co.T for ux in u])
    return Xoo + 2 * (Y - Y.transpose(0, 2, 1)), Xoo


def make_grid(mol, radial, angular):
    grid = dft.gen_grid.Grids(mol)
    grid.atom_grid = (radial, angular)
    grid.prune = None
    grid.build()
    return np.asarray(grid.coords), np.asarray(grid.weights)


def nuclear_moments(mol, grid, nucleus):
    """Quadrature of the nuclear-moment integrals, without the factor alpha^2."""
    coords, weights = grid
    n = mol.nao_nr()
    ell, E = np.zeros((3, n, n)), np.zeros((3, n, n))
    Q, rL = np.zeros((3, 3, n, n)), np.zeros((3, 3, n, n))
    for start in range(0, len(weights), 15000):
        r = coords[start:start + 15000]
        w = weights[start:start + 15000]
        ao = mol.eval_gto('GTOval_sph_deriv1', r)
        chi, grad = ao[0], ao[1:]
        rn = r - nucleus
        w3 = w / np.linalg.norm(rn, axis=1)**3
        for y in range(3):
            a, b = (y + 1) % 3, (y + 2) % 3
            L = (rn[:, a, None] * grad[b] - rn[:, b, None] * grad[a]) * w3[:, None]
            ell[y] += chi.T @ L
            V = chi * (w3 * rn[:, y])[:, None]
            E[y] += chi.T @ V
            for c in range(3):
                rL[c, y] += chi.T @ (L * r[:, c, None])
                Q[y, c] += chi.T @ (V * r[:, c, None])
    return ell, E, Q, rL


def mixed_matrix(mol, moments, origin=None):
    """h^(Bx,my)/alpha^2; origin=None means field-dependent orbitals."""
    ell, E, Q, rL = moments
    n = mol.nao_nr()
    ref = orbital_centres(mol) if origin is None else np.tile(origin, (n, 1))
    T = Q - E[:, None] * ref.T[None, :, None, :]
    H = 0.5 * (np.einsum('xy,aamn->xymn', I3, T) - T)
    if origin is None:
        R = centre_differences(mol)
        for y in range(3):
            H[:, y] += 0.5 * np.cross(R, rL[:, y], axis=0)
    return H


def two_traces(mf, moments, X, origin=None):
    H = mixed_matrix(mf.mol, moments, origin)
    first = PPM * np.einsum('xymn,nm->xy', H, mf.make_rdm1())
    second = PPM * np.einsum('xmn,ynm->xy', X, moments[0])
    return first, second


def run_rhf(mol, guess='minao'):
    mf = scf.RHF(mol)
    mf.init_guess = guess
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-7
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged
    return mf


# ---------- independent finite-field s-Gaussian calculation ----------
NODE, GAUSS = np.polynomial.legendre.leggauss(48)
NODE, GAUSS = 0.5 * (NODE + 1), 0.5 * GAUSS


def boys(order, z):
    return np.exp(-z[..., None] * NODE**2) @ (GAUSS * NODE**(2 * order))


def london_integrals(expo, cen, charge, nucleus, B):
    a, b = expo[:, None], expo[None, :]
    p = a + b
    AB = cen[:, None] - cen[None]
    P = (a[..., None] * cen[:, None] + b[..., None] * cen[None]) / p[..., None]
    k = 0.5 * np.cross(B, AB)
    norm = (2 * expo / np.pi)**0.75
    pref = norm[:, None] * norm[None] * np.exp(
        -a * b / p * (AB**2).sum(-1) + 1j * (k * P).sum(-1) - (k**2).sum(-1) / (4 * p))
    Pc = P + 0.5j * k / p[..., None]
    S = pref * (np.pi / p)**1.5
    L = 2j * expo[:, None, None] * I3 + 0.5 * np.einsum('zac,a->zc', EPS, B)
    ui, uj = Pc - cen[:, None], Pc - cen[None]
    mom = ui[..., :, None] * uj[..., None, :] + I3 / (2 * p[..., None, None])
    T = 0.5 * S * np.einsum('izx,jzy,ijxy->ij', L.conj(), L, mom, optimize=True)
    R = Pc - nucleus
    z = p * (R**2).sum(-1)
    V = -charge * pref * 2 * np.pi / p * boys(0, z)
    F1, F2 = boys(1, z)[..., None, None], boys(2, z)[..., None, None]
    pp = p[..., None, None]
    field = (4 * np.pi * F1 * R[..., :, None] * uj[..., None, :]
             + 2 * np.pi / pp * (F1 * I3 - 2 * pp * F2 * R[..., :, None] * R[..., None, :]))
    W = pref * np.einsum('yxz,ijxc,jzc->yij', EPS, field, L, optimize=True)
    q = p[None, None]
    p4 = p[:, :, None, None]
    dist2 = ((Pc[:, :, None, None] - Pc[None, None])**2).sum(-1)
    eri = (2 * np.pi**2.5 / (p4 * q * np.sqrt(p4 + q)) * pref[:, :, None, None]
           * pref[None, None] * boys(0, p4 * q / (p4 + q) * dist2))
    return S, T, V, W, eri


def finite_field_scf(S, h, eri, nocc, D):
    for _ in range(500):
        F = (h + np.einsum('mnls,sl->mn', eri, D)
             - 0.5 * np.einsum('msln,sl->mn', eri, D))
        energy = 0.5 * np.einsum('mn,nm->', D, h + F).real
        C = eigh(F, S)[1][:, :nocc]
        new = 2 * C @ C.conj().T
        change = abs(new - D).max()
        D = new
        if change < 1e-9:
            return energy
    raise AssertionError('finite-field SCF did not converge')


nucleus = np.array([0.7, -0.4, 0.5])
lobes = np.array([[0.9, 0.2, -0.1], [-0.5, 0.8, 0.3],
                  [-0.3, -0.7, 0.6], [0.1, -0.2, -1.0]])
lobe_exp = [0.35, 0.40, 0.50, 0.45]
atoms = [['B', nucleus.tolist()]]
basis = {'B': [[0, [e, 1.0]] for e in (150.0, 28.0, 7.0, 2.0)]}
for i in range(4):
    atoms.append(['ghost%d' % (i + 1), (nucleus + lobes[i]).tolist()])
    basis['ghost%d' % (i + 1)] = [[0, [lobe_exp[i], 1.0]]]
ion = gto.M(atom=atoms, basis=basis, charge=1, unit='Bohr', verbose=0)
ion_mf = run_rhf(ion, '1e')
expo = np.array([ion.bas_exp(i)[0] for i in range(ion.nbas)])
cen = np.array([ion.atom_coord(ion.bas_atom(i)) for i in range(ion.nbas)])
bare = gto.M(atom=[atoms[0]], basis='sto-3g', charge=1, unit='Bohr', verbose=0)
ion_grid = make_grid(bare, 100, 590)

# Explicit phases and vector potential, at two gauge origins.
Btest = np.array([0.08, -0.05, 0.10])
reference = london_integrals(expo, cen, 5.0, nucleus, Btest)
coords, weights = ion_grid
ao = ion.eval_gto('GTOval_sph_deriv1', coords)
rn = coords - nucleus
rn3 = rn / np.linalg.norm(rn, axis=1)[:, None]**3
origin_errors = []
for O in (np.zeros(3), np.array([2.0, -1.0, 1.5])):
    kvec = np.cross(Btest, cen - O)
    phase = np.exp(-0.5j * coords @ kvec.T)
    omega = ao[0] * phase
    grad = phase[..., None] * (ao[1:].transpose(1, 2, 0)
                               - 0.5j * kvec[None] * ao[0][..., None])
    pi_omega = (-1j * grad + 0.5 * np.cross(Btest, coords - O)[:, None]
                * omega[..., None])
    Tq = 0.5 * np.einsum('g,gic,gjc->ij', weights, pi_omega.conj(), pi_omega,
                         optimize=True)
    torque = np.cross(rn3[:, None, :], pi_omega)
    Wq = np.einsum('g,gi,gjy->yij', weights, omega.conj(), torque, optimize=True)
    origin_errors.append(max(abs(Tq - reference[1]).max(), abs(Wq - reference[3]).max()))
assert max(origin_errors) < 2e-5, origin_errors

D_ion = ion_mf.make_rdm1().astype(complex)
S0, T0, V0, W0, eri0 = london_integrals(expo, cen, 5.0, nucleus, np.zeros(3))
energy0 = finite_field_scf(S0, T0 + V0, eri0, 2, D_ion)
assert abs(energy0 - ion_mf.e_tot) < 1e-8


def mixed_energy_difference(step):
    tensor = np.zeros((3, 3))
    for x in range(3):
        for sign_b in (1, -1):
            S, T, V, W, eri = london_integrals(expo, cen, 5.0, nucleus,
                                               sign_b * step * I3[x])
            for y in range(3):
                for sign_m in (1, -1):
                    e = finite_field_scf(S, T + V + sign_m * step * W[y], eri, 2, D_ion)
                    tensor[x, y] += sign_b * sign_m * e / (4 * step**2)
    return tensor


step = 0.01
numerical = PPM * (4 * mixed_energy_difference(step)
                   - mixed_energy_difference(2 * step)) / 3
ion_X, _ = density_response(ion_mf, *field_matrices(ion))
ion_first, ion_second = two_traces(ion_mf, nuclear_moments(ion, ion_grid, nucleus), ion_X)
analytic = ion_first + ion_second
ion_error = abs(analytic - numerical).max()
assert ion_error < 2e-3, (analytic, numerical)
assert abs(ion_second).max() > 0.05


# ---------- BF3 ----------
bond = 1.31
angles = np.array([0, 2 * np.pi / 3, 4 * np.pi / 3])
fluorines = bond / BOHR * np.column_stack((np.cos(angles), np.sin(angles), 0 * angles))
positions = np.vstack((np.zeros(3), fluorines))


def build_bf3(shift):
    return gto.M(atom=[[s, (r + shift).tolist()] for s, r in zip('BFFF', positions)],
                 basis='6-31g', unit='Bohr', verbose=0)


mol = build_bf3(np.zeros(3))
mf = run_rhf(mol)
grid = make_grid(mol, 90, 434)
s, h, g = field_matrices(mol)
h_error = abs(h + h.transpose(0, 2, 1)).max()
assert h_error < 1e-8
X, Xoo = density_response(mf, s, h, g)
del g
results, moments, matrix_errors = {}, {}, []
for name, index in (('B', 0), ('F', 1)):
    M = nuclear_moments(mol, grid, positions[index])
    H = mixed_matrix(mol, M)
    matrix_errors += [abs(M[0] + M[0].transpose(0, 2, 1)).max(),
                      abs(H - H.transpose(0, 1, 3, 2)).max()]
    first, second = two_traces(mf, M, X)
    occupied = PPM * np.einsum('xmn,ynm->xy', Xoo, M[0])
    results[name], moments[name] = (first, second, occupied), M
assert max(matrix_errors) < 2e-4, matrix_errors
sigma = {name: v[0] + v[1] for name, v in results.items()}
assert abs(sigma['B'][0, 0] - sigma['B'][1, 1]) < 0.02

shift = np.array([4.0, 1.0, -2.0])
moved = build_bf3(shift)
moved_mf = run_rhf(moved)
moved_X, _ = density_response(moved_mf, *field_matrices(moved))
moved_M = nuclear_moments(moved, (grid[0] + shift, grid[1]), positions[1] + shift)
moved_first, moved_second = two_traces(moved_mf, moved_M, moved_X)
translation_error = abs(moved_first + moved_second - sigma['F']).max()
assert translation_error < 0.02, translation_error
assert abs(moved_first - results['F'][0]).max() > 1.0

# The common-origin change is linear in the displacement of the origin.
# Its isotropic part vanishes at boron by symmetry, but not at fluorine.
common = {'B': [], 'F': []}
for O in (positions[0], positions[1]):
    Xc, _ = density_response(mf, *field_matrices(mol, O))
    for name in common:
        a, b = two_traces(mf, moments[name], Xc, O)
        common[name].append(np.trace(a + b) / 3)
common_change = {name: v[1] - v[0] for name, v in common.items()}
assert abs(common_change['B']) < 0.02, common_change
assert abs(common_change['F']) > 0.1, common_change


def iso(t):
    return np.trace(t) / 3


print(f'alpha squared (dimensionless): {ALPHA2:.8e}')
print(f'B+ test: RHF energy (hartree): {energy0:.8f}')
print(f'B+ test: finite step in B and alpha^2 m (a.u.): {step:.3f}')
print(f'B+ test: largest London-integral error, two origins (a.u.): {max(origin_errors):.1e}')
print(f'B+ test: isotropic shielding, formula (ppm): {iso(analytic):.5f}')
print(f'B+ test: isotropic shielding, energy differences (ppm): {iso(numerical):.5f}')
print(f'B+ test: isotropic first trace (ppm): {iso(ion_first):.5f}')
print(f'B+ test: isotropic second trace (ppm): {iso(ion_second):.5f}')
print(f'B+ test: xy component, formula (ppm): {analytic[0, 1]:.5f}')
print(f'B+ test: xy component, energy differences (ppm): {numerical[0, 1]:.5f}')
print(f'B+ test: yx component, formula (ppm): {analytic[1, 0]:.5f}')
print(f'B+ test: yx component, energy differences (ppm): {numerical[1, 0]:.5f}')
print(f'B+ test: largest difference over nine components (ppm): {ion_error:.1e}')
print(f'BF3: B-F length (angstrom): {bond:.2f}')
print(f'BF3: number of 6-31G basis functions: {mol.nao_nr()}')
print(f'BF3: RHF energy (hartree): {mf.e_tot:.6f}')
print(f'BF3: largest symmetry error of moment matrices / alpha^2 (a.u.): {max(matrix_errors):.1e}')
for name in ('B', 'F'):
    first, second, occupied = results[name]
    print(f'BF3 {name}: isotropic first trace (ppm): {iso(first):.3f}')
    print(f'BF3 {name}: isotropic second trace (ppm): {iso(second):.3f}')
    print(f'BF3 {name}: occupied-occupied part of second trace (ppm): {iso(occupied):.3f}')
    print(f'BF3 {name}: virtual-occupied part of second trace (ppm): {iso(second-occupied):.3f}')
    print(f'BF3 {name}: isotropic shielding (ppm): {iso(sigma[name]):.3f}')
    for axis, label in enumerate(('xx', 'yy', 'zz')):
        print(f'BF3 {name}: {label} component (ppm): {sigma[name][axis, axis]:.3f}')
print('BF3 translation vector (bohr):', ', '.join(f'{v:.1f}' for v in shift))
print(f'BF3 F translated: isotropic first trace (ppm): {iso(moved_first):.3f}')
print(f'BF3 F translated: isotropic second trace (ppm): {iso(moved_second):.3f}')
print(f'BF3 F translated: isotropic shielding (ppm): {iso(moved_first+moved_second):.3f}')
print(f'BF3 F: largest tensor change on translation (ppm): {translation_error:.1e}')
for name in ('B', 'F'):
    print(f'BF3 {name}, common origin at B: isotropic shielding (ppm): {common[name][0]:.3f}')
    print(f'BF3 {name}, common origin at F: isotropic shielding (ppm): {common[name][1]:.3f}')
    print(f'BF3 {name}, common-origin change (ppm): {common_change[name]:.3f}')
print('done: every assertion held')
```

It prints:

```
alpha squared (dimensionless): 5.32513544e-05
B+ test: RHF energy (hartree): -24.07455999
B+ test: finite step in B and alpha^2 m (a.u.): 0.010
B+ test: largest London-integral error, two origins (a.u.): 8.3e-11
B+ test: isotropic shielding, formula (ppm): 195.75156
B+ test: isotropic shielding, energy differences (ppm): 195.75156
B+ test: isotropic first trace (ppm): 195.80252
B+ test: isotropic second trace (ppm): -0.05096
B+ test: xy component, formula (ppm): 0.12266
B+ test: xy component, energy differences (ppm): 0.12266
B+ test: yx component, formula (ppm): 0.03596
B+ test: yx component, energy differences (ppm): 0.03596
B+ test: largest difference over nine components (ppm): 1.2e-07
BF3: B-F length (angstrom): 1.31
BF3: number of 6-31G basis functions: 36
BF3: RHF energy (hartree): -323.083827
BF3: largest symmetry error of moment matrices / alpha^2 (a.u.): 6.2e-06
BF3 B: isotropic first trace (ppm): 192.922
BF3 B: isotropic second trace (ppm): -77.858
BF3 B: occupied-occupied part of second trace (ppm): 8.654
BF3 B: virtual-occupied part of second trace (ppm): -86.512
BF3 B: isotropic shielding (ppm): 115.064
BF3 B: xx component (ppm): 119.273
BF3 B: yy component (ppm): 119.273
BF3 B: zz component (ppm): 106.647
BF3 F: isotropic first trace (ppm): 471.227
BF3 F: isotropic second trace (ppm): -139.617
BF3 F: occupied-occupied part of second trace (ppm): 47.750
BF3 F: virtual-occupied part of second trace (ppm): -187.367
BF3 F: isotropic shielding (ppm): 331.611
BF3 F: xx component (ppm): 391.238
BF3 F: yy component (ppm): 201.562
BF3 F: zz component (ppm): 402.032
BF3 translation vector (bohr): 4.0, 1.0, -2.0
BF3 F translated: isotropic first trace (ppm): 468.922
BF3 F translated: isotropic second trace (ppm): -137.311
BF3 F translated: isotropic shielding (ppm): 331.611
BF3 F: largest tensor change on translation (ppm): 9.7e-08
BF3 B, common origin at B: isotropic shielding (ppm): 242.888
BF3 B, common origin at F: isotropic shielding (ppm): 242.888
BF3 B, common-origin change (ppm): 0.000
BF3 F, common origin at B: isotropic shielding (ppm): 351.109
BF3 F, common origin at F: isotropic shielding (ppm): 389.034
BF3 F, common-origin change (ppm): 37.925
done: every assertion held
```
